\paragraph{Conventions.} A p$^+$-n diode is treated in one dimension and in steady state. The coordinate $x$ starts at the base-side edge of the depletion region and runs into the n base; currents count as positive along $+x$. The donor density is $N_d$, the carriers are nondegenerate, and $D=\mu V_T$ holds for both kinds, with $V_T=kT/q$. The base is quasi-neutral, $n=p+N_d$, and so long that the excess density dies out within it. Primes on $p$ and $n$ denote $d/dx$, and $b=D_n/D_p$. Unit injection efficiency means $J_n(0)=0$.

\paragraph{1. On the half in the exponent.}
\textbf{Problem.} The quasi-Fermi levels at $x=0$ are split by $qV$. Find $p_0=p(0)$.

\textbf{Solution.} The splitting fixes the product of the densities, $p_0n_0=n_i^2e^{V/V_T}$. Neutrality turns this into a quadratic equation with the positive root
\begin{equation}
p_0=\sqrt{\frac{N_d^2}{4}+G^2}-\frac{N_d}{2},\qquad G=n_i\,e^{V/2V_T}.
\label{eq:boundary}
\end{equation}
For $G\gg N_d$ this becomes $p_0=G$. The half arises because both densities rise together, so each takes the square root of the product.

\paragraph{2. On the sum of two lifetimes.}
\textbf{Problem.} Recombination runs through one trap level,
\begin{equation}
U=\frac{pn-n_i^2}{\tau_p(n+n_1)+\tau_n(p+p_1)},
\label{eq:srh}
\end{equation}
where $n_1$ and $p_1$ are the trap's constants. Find $U$ when $p$ far exceeds $N_d$, $n_i$, $n_1$ and $p_1$.

\textbf{Solution.} With $n=p$ the numerator tends to $p^2$ and the denominator to $(\tau_n+\tau_p)p$. Hence $U=p/(\tau_n+\tau_p)$. The times add because a trap must capture an electron and a hole in turn.

\paragraph{3. On the missing drift term.}
\textbf{Problem.} The base carries a field. Show why the profile nevertheless obeys a pure diffusion equation when $N_d$ is dropped.

\textbf{Solution.} The currents are
\begin{equation}
J_p=qD_p\left(\frac{pE}{V_T}-p'\right),\qquad
J_n=qD_n\left(\frac{nE}{V_T}+p'\right),
\label{eq:currents}
\end{equation}
since $n'=p'$. Their sum $J$ does not depend on $x$. Eliminating $E$ in favour of $J$ gives
\begin{equation}
J_p=f\,J-qD\,p',\qquad f=\frac{p}{bn+p},\qquad D=\frac{bD_p(n+p)}{bn+p}.
\label{eq:split}
\end{equation}
For $N_d\to0$ the share $f$ becomes the constant $1/(1+b)$, so the part $fJ$ has no divergence. The diffusivity becomes $D_a=2D_nD_p/(D_n+D_p)$. Continuity, $J_p'=-qU$, then reads $D_ap''=p/(\tau_n+\tau_p)$, and the solution that decays is
\begin{equation}
p=p_0e^{-x/L_a},\qquad L_a=\sqrt{D_a(\tau_n+\tau_p)}.
\label{eq:profile}
\end{equation}

\paragraph{4. On the factor 2.}
\textbf{Problem.} Find $J$, and explain why $2D_p$ stands in it and not $D_a$.

\textbf{Solution.} At $x=0$ the electron current vanishes, so \eqref{eq:currents} gives $E(0)=-V_Tp'(0)/n_0$. This field drives holes forward, and
\begin{equation}
J=J_p(0)=-qD_p\,p'(0)\left(1+\frac{p_0}{n_0}\right)\;\longrightarrow\;-2qD_p\,p'(0).
\label{eq:two}
\end{equation}
Drift and diffusion contribute equally once $n_0=p_0$. With \eqref{eq:boundary} and \eqref{eq:profile},
\begin{equation}
J=\frac{2qD_pp_0}{L_a}=\frac{2qD_pn_i}{L_a}\,e^{qV/2kT}.
\label{eq:law}
\end{equation}
The coefficient $D_a$ belongs to the part $-qDp'$ of \eqref{eq:split}; the part $fJ$ supplies the rest.

\paragraph{5. On stored charge divided by lifetime.}
\textbf{Problem.} Compare $J$ with the recombination current of the whole profile \eqref{eq:profile}.

\textbf{Solution.} Integration gives
\begin{equation}
q\int_0^\infty\frac{p\,dx}{\tau_n+\tau_p}=\frac{qD_ap_0}{L_a}=\frac{b}{1+b}\,J.
\label{eq:charge}
\end{equation}
The remainder $J/(1+b)$ is the part $fJ$ of the hole current in \eqref{eq:split}, which in the limit $N_d\to0$ is the same at every depth. Stored charge over lifetime therefore falls short of \eqref{eq:law} by the factor $b/(1+b)$.

\paragraph{6. On the reach of ``$p\gg N_d$''.}
\textbf{Problem.} Restore a small $N_d$. How deep does the exponential hold, and how does $J$ respond to a change of the profile beyond that depth?

\textbf{Solution.} The share $f$ now varies with $p$, and continuity acquires the term $J(df/dp)\,p'$. Its magnitude relative to $qD_ap''$, evaluated on \eqref{eq:profile} to first order in $N_d$, is
\begin{equation}
r(x)=\frac{N_d\,p_0}{(1+b)\,p^2}=\frac{N_d}{(1+b)\,p_0}\,e^{2x/L_a}.
\label{eq:ratio}
\end{equation}
The doping also alters $D$ and $U$, by relative amounts of first order in $N_d/p$. The exponential thus needs $p\gg\sqrt{N_dp_0/(1+b)}$ as well as $p\gg N_d$, and the former is the stricter demand when $p_0>(1+b)N_d$.

Let $d$ be the depth where $r=1/10$. Keep the diffusion equation for $0<x<d$, but let the density at $d$ differ from \eqref{eq:profile} by the factor $1+\theta$. The solution with $p_0$ held fixed is
\begin{equation}
p=p_0e^{-x/L_a}+\theta\,p_0e^{-d/L_a}\,\frac{\sinh(x/L_a)}{\sinh(d/L_a)} .
\label{eq:perturbed}
\end{equation}
Its slope at $x=0$ changes $J$ by the relative amount
\begin{equation}
\frac{\delta J}{J}=-\frac{2\theta}{e^{2d/L_a}-1}.
\label{eq:response}
\end{equation}

\paragraph{7. On neutrality and the meaning of $V$.}
\textbf{Problem.} Find the field in the limit $N_d\to0$, the space charge it requires, and the voltage that the stretch $0<x<d$ adds to $V$.

\textbf{Solution.} Equations \eqref{eq:currents}, \eqref{eq:profile} and \eqref{eq:law} give
\begin{equation}
E=\frac{V_T}{L_a}\,\frac{b-1+2e^{x/L_a}}{1+b}.
\label{eq:field}
\end{equation}
Gauss's law with relative permittivity $\varepsilon_r$ then requires the net density of positive charge
\begin{equation}
s(x)=\frac{\varepsilon_r\varepsilon_0}{q}\,E'=\frac{2\varepsilon_r\varepsilon_0V_T}{q(1+b)L_a^2}\,e^{x/L_a}.
\label{eq:space}
\end{equation}
The electron quasi-Fermi level obeys $(1/q)\,dE_{Fn}/dx=E+V_Tn'/n=E-V_T/L_a$. Integration from $0$ to $d$ gives
\begin{equation}
\Delta V=\frac{2V_T}{1+b}\left(e^{d/L_a}-1-\frac{d}{L_a}\right).
\label{eq:drop}
\end{equation}
The terminal voltage contains $\Delta V$ in addition to $V$. The exponent of \eqref{eq:law} therefore takes the splitting at the junction, not the terminal voltage.

\paragraph{8. On numbers.}
\textbf{Problem.} Apply the chain to a model silicon diode at 300 K with $N_d=$ 10¹⁴ cm$^{-3}$, $\tau_n=\tau_p=$ 10⁻⁵ s and $V=$ 0.75 V. Assumed parameters are $n_i=$ 10¹⁰ cm$^{-3}$, $D_n=$ 36 cm$^2$/s and $D_p=$ 12 cm$^2$/s. The static dielectric constant is 11.7 (compiled value, Ioffe Institute).

\textbf{Solution.} The transport constants are $D_a=$ 18.0 cm$^2$/s and $L_a=$ 0.0190 cm. The boundary density is $p_0=G=$ 1.99 × 10¹⁶ cm$^{-3}$, or 199 times $N_d$. The full root \eqref{eq:boundary} lies below it by 0.25 per cent. Equation \eqref{eq:law} gives
\begin{equation}
J=\frac{2qD_pn_i}{L_a}\,e^{qV/2kT},
\label{eq:final}
\end{equation}
with a prefactor of 2.03 × 10⁻⁶ A/cm$^2$ and a current density of 4.04 A/cm$^2$. A tenfold rise of $J$ takes an increase of $V$ by $2V_T\ln10=$ 0.119 V.

The premises can be checked with the same numbers. The depth at which $r=1/10$ is $d=$ 0.0415 cm, where $p$ is still 22.3 times $N_d$. By \eqref{eq:response}, a relative change $\theta$ of the density there alters $J$ by a relative amount of magnitude 0.025 $\theta$. The space charge \eqref{eq:space} grows with $x$ and reaches 2.07 × 10⁹ cm$^{-3}$ at $d$, less than a thousandth of $N_d$, which supports neutrality up to that depth. The same stretch adds $\Delta V=$ 0.0742 V to the terminal voltage. These currents and voltages belong to the model with its assumed $n_i$, $D_n$ and $D_p$.